\section*{Trapped charge and the memory window of a ferroelectric transistor}

To estimate the memory window of a ferroelectric transistor one must decide which polarization to divide by the ferroelectric capacitance. For a 10 nm film with a remanent polarization of 20 uC/cm2 and a relative permittivity of 30, the remanent value suggests a window of 15 V. The same film has a coercive voltage of 1 V, and a window above 2 V will turn out to be impossible for it when the trapped charge compensates the polarization or is absent. The answer depends on two things that must be treated together: the charge trapped at the boundary between the ferroelectric and the interlayer, and the polarization that survives at the gate voltage where the device is read.

Take a stack of metal gate, ferroelectric of thickness $t_F$, interlayer of thickness $t_I$ and p-type silicon. Let $x$ run from the gate to the silicon, and count the electric field $E$, the displacement $D$ and the polarization $P$ as positive in that direction. The ferroelectric has a linear background permittivity $\varepsilon_F$, and $P$ denotes the switching part of its response, so that
\begin{equation}
D_F=\varepsilon_F E_F+P ,\qquad D_I=\varepsilon_I E_I .
\end{equation}
All quantities are uniform in the plane. A sheet charge $Q_t$ per unit area sits at the ferroelectric-interlayer boundary; trapped electrons make it negative. There is no other charge in the insulators. Let $Q_s$ be the total charge per unit area in the silicon.

Gauss's law fixes both displacements. Deep in the silicon the field vanishes, so a box reaching from the interlayer into the bulk encloses $Q_s$ and has the outward flux $-D_I$. A thin box around the boundary encloses $Q_t$. Hence
\begin{equation}
D_I=-Q_s,\qquad D_I-D_F=Q_t\quad\Rightarrow\quad D_F=-Q_s-Q_t .
\end{equation}
The bound charge of the polarization is already contained in $D_F$ and must not be added to $Q_t$. Solving for the two fields gives
\begin{equation}
E_I=-\frac{Q_s}{\varepsilon_I},\qquad
E_F=-\frac{P+Q_t+Q_s}{\varepsilon_F}.
\end{equation}

The gate voltage is the sum of the work-function difference $\phi_{ms}$, expressed in volts, the silicon band bending $\psi_s$, and the drops $E_It_I$ and $E_Ft_F$. With $C_I=\varepsilon_I/t_I$ and $C_F=\varepsilon_F/t_F$,
\begin{equation}
V_G=\phi_{ms}+\psi_s-\frac{Q_s}{C_I}-\frac{P+Q_t+Q_s}{C_F}.
\label{vg}
\end{equation}
At flat band $\psi_s=0$ and $Q_s=0$, so the interlayer carries no field and drops out:
\begin{equation}
V_{FB}=\phi_{ms}-\frac{P+Q_t}{C_F}.
\label{vfb}
\end{equation}
If the polarization is held fixed while the charge is introduced, the flat-band shift is
\begin{equation}
\Delta V_{FB}\big|_P=-\frac{Q_t}{C_F}=-\frac{Q_t\,t_F}{\varepsilon_F}.
\label{shift}
\end{equation}
Trapped electrons shift the flat band to higher gate voltage, because the gate must supply the positive charge from which the field lines ending on them start. Those lines cross the ferroelectric, which is why its thickness sets the lever arm. If the sheet lies at a distance $x$ from the gate, inside the ferroelectric, its field fills the part between $0$ and $x$. The flat-band drop is then
\begin{equation}
-\frac{P+Q_t}{\varepsilon_F}\,x-\frac{P}{\varepsilon_F}(t_F-x)
=-\frac{P}{C_F}-\frac{Q_t x}{\varepsilon_F},
\end{equation}
and the shift is reduced by the factor $x/t_F$.

For the film above, $C_F=2.656$ uF/cm2. With $\phi_{ms}=-0.40$ V, a frozen polarization of 2 uC/cm2 and $Q_t=-1$ uC/cm2, equation (\ref{vfb}) gives
\begin{equation}
V_{FB}=-0.40-\frac{2-1}{2.656}=-0.7765\ \mathrm{V},
\end{equation}
against $-0.40-2/2.656=-1.153$ V without the charge. The shift is 0.376 V. Moving the sheet 1 nm into the ferroelectric lowers it to 0.339 V, nine tenths of that value.

The device has two states. In the programmed state a positive write pulse has left $P$ pointing to the silicon, which lowers the threshold; in the erased state $P$ points to the gate. Define threshold by a fixed band bending $\psi_T$, and assume that equal band bending means equal silicon charge, $Q_{sT}$, in both states. Define the window as the erased threshold minus the programmed one. When (\ref{vg}) is written for both states and subtracted, the terms in $\phi_{ms}$, $\psi_T$ and $Q_{sT}$ cancel:
\begin{align}
W&=V_T^{\rm er}-V_T^{\rm pr}
=-\frac{P_{\rm er}+Q_{\rm er}}{C_F}+\frac{P_{\rm pr}+Q_{\rm pr}}{C_F}\nonumber\\
&=\frac{\Delta P+\Delta Q_t}{C_F},\qquad \Delta\equiv \mathrm{programmed}-\mathrm{erased}.
\label{window}
\end{align}
Polarization-compensating charge has the sign opposite to $P$ in each state: electrons when $P>0$, positive charge when $P<0$. Writing $\Delta Q_t=-\alpha\,\Delta P$,
\begin{equation}
W=(1-\alpha)\frac{\Delta P}{C_F}.
\label{alpha}
\end{equation}
At fixed polarization values the window shrinks in proportion to the compensated fraction, vanishes at $\alpha=1$ and reverses beyond it. For frozen states of $\pm3$ uC/cm2 the windows are 2.26, 1.13 and $-0.45$ V at $\alpha=0$, 0.5 and 1.2. These states only illustrate the formula; they do not lie on the hysteresis loop used below, so the first value does not contradict the 2 V limit. A charge that is equal in both states moves both thresholds together and leaves this frozen-polarization window unchanged.

Equation (\ref{window}) holds for whatever polarizations are present at the two thresholds, but it does not say what they are. If the trapped charge does not fully compensate the polarization, the field in the ferroelectric changes sign on the way back from the write pulse and opposes the polarization. This depolarizing field carries $P$ down its hysteresis loop before the threshold is reached. To include this, assume a saturated, symmetric loop with a descending branch $P_\downarrow(E)$ and an ascending branch $P_\uparrow(E)=-P_\downarrow(-E)$, both increasing with $E$. Let $E_c$ be the coercive field, $P_\downarrow(-E_c)=0$, and $P_r=P_\downarrow(0)>0$ the remanent polarization. Each threshold is reached for the first time on a one-way sweep back from its write voltage, and $Q_t$ is constant during that sweep. The field then also moves one way: in (\ref{vg}) a lower gate voltage means a lower $\psi_s$, a less negative $Q_s$ and therefore a lower $D_F$, so the programmed device stays on its descending branch.

Let $E_\downarrow(D)$ be the inverse of $D=\varepsilon_FE+P_\downarrow(E)$, and define $E_\uparrow(D)$ likewise. The loop symmetry gives $E_\uparrow(D)=-E_\downarrow(-D)$. Since $D_F=-Q_t$ at flat band,
\begin{equation}
V_{FB}^{\rm pr}=\phi_{ms}+t_FE_\downarrow(-Q_{\rm pr}),\qquad
V_{FB}^{\rm er}=\phi_{ms}+t_FE_\uparrow(-Q_{\rm er}).
\end{equation}
Differentiating $\varepsilon_FE+P_\downarrow(E)=-Q_t$ with respect to $Q_t$ gives $(\varepsilon_F+P_\downarrow')\,dE/dQ_t=-1$, and so
\begin{equation}
\frac{dV_{FB}^{\rm pr}}{dQ_t}=-\frac{t_F}{\varepsilon_F+P_\downarrow'(E)} .
\label{slope}
\end{equation}
The frozen result (\ref{shift}) is the case $P'_\downarrow=0$. A polarization that can respond screens the trapped charge and makes the shift smaller. The derivative compares devices that carried slightly different charges before the sweep began. Electrons added after the sweep has stopped would raise the field again and start a minor loop, which this branch does not describe.

Now let the compensating charges be equal and opposite, $Q_{\rm pr}=-q$ and $Q_{\rm er}=+q$ with $q\ge0$. The flat-band window is
\begin{equation}
W=t_F\left[E_\uparrow(-q)-E_\downarrow(q)\right]=-2t_F\,E_\downarrow(q),
\label{loopwindow}
\end{equation}
where the symmetry was used in the last step. Three properties follow from the increase of $D$ along the branch. First,
\begin{equation}
\frac{dW}{dq}=-\frac{2t_F}{\varepsilon_F+P_\downarrow'}<0 ,
\end{equation}
so the window falls steadily with retained charge. Second, at $E=-E_c$ the displacement is $-\varepsilon_FE_c<0$, while the read point has $D=q\ge0$. The read field therefore lies above $-E_c$, and $W<2E_ct_F$. Third, $E=0$ corresponds to $D=P_r$, so the window closes at $q=P_r$ and is negative for larger $q$.

This agrees with (\ref{window}). The read polarization $P_{\rm read}=P_\downarrow(E_\downarrow(q))$ satisfies $\varepsilon_FE_\downarrow(q)=q-P_{\rm read}$, and (\ref{loopwindow}) becomes
\begin{equation}
W=\frac{2(P_{\rm read}-q)}{C_F}.
\label{read}
\end{equation}
The error in the opening estimate was to use $P_r$ for $P_{\rm read}$.

A rectangular loop shows how the two descriptions join. Let $P_\downarrow=P_r$ for $E>-E_c$, with a vertical drop at $-E_c$, and let $P_r>\varepsilon_FE_c$. On the vertical part the displacement can take any value up to $P_r-\varepsilon_FE_c$ without a change of field. Above it $E=(q-P_r)/\varepsilon_F$. Thus
\begin{equation}
W=\begin{cases}
2E_ct_F, & q\le P_r-\varepsilon_FE_c,\\[2pt]
2(P_r-q)/C_F, & q\ge P_r-\varepsilon_FE_c .
\end{cases}
\end{equation}
In the first range the charge replaces depolarization that would have occurred anyway, and the window does not change. In the second the polarization is intact at read, and the frozen law applies with its full slope. With $\varepsilon_FE_c=2.66$ uC/cm2, the change comes at $q=17.3$ uC/cm2. A slanted loop loses window from the start.

For the worked example take such a loop,
\begin{equation}
P_\downarrow(E)=P_s\tanh\frac{E+E_c}{2\delta},\qquad
\delta=\frac{E_c}{\ln[(P_s+P_r)/(P_s-P_r)]},
\end{equation}
where $P_s$ is the saturation polarization and $\delta$ follows from $P_\downarrow(0)=P_r$. With $P_r=20$ uC/cm2, $P_s=22$ uC/cm2 and $E_c=1$ MV/cm, $\delta=1/\ln 21=0.3285$ MV/cm. The interlayer is 1 nm of SiO$_2$, the acceptor density is $3\times10^{17}$ cm$^{-3}$ and the temperature is 300 K.

For $q=10$ uC/cm2, or $6.2\times10^{13}$ charges per cm2, the branch condition is solved by $E=-0.6136$ MV/cm. There $P=11.63$ uC/cm2 and $\varepsilon_FE=-2.656\times0.6136=-1.63$ uC/cm2, which add up to 10.00 uC/cm2. A field of 1 MV/cm over 10 nm is 1 V, so
\begin{equation}
W=2\times0.6136=1.227\ \mathrm{V},\qquad
\frac{2(11.630-10)}{2.656}=1.227\ \mathrm{V}.
\end{equation}
Using $P_r$ instead would give $2(20-10)/2.656=7.5$ V. The dependence on retained charge is
\begin{equation}
\begin{array}{c|ccccc}
q\ (\mathrm{uC/cm2}) & 0&5&10&15&20\\ \hline
P_{\rm read}\ (\mathrm{uC/cm2}) & 2.46&7.07&11.63&16.04&20.00\\
W\ (\mathrm{V}) & 1.85&1.56&1.23&0.78&0.00
\end{array}
\end{equation}
The read polarization rises with $q$, because the trapped charge relieves the depolarizing field. The window falls all the same, since it is set by the difference $P_{\rm read}-q$ and the polarization rises by less than the charge: $dP_{\rm read}/dq=P_\downarrow'/(\varepsilon_F+P_\downarrow')<1$. At $q=10$ uC/cm2 the slope (\ref{slope}) is $-0.037$ V per uC/cm2, one tenth of the frozen value of $-0.376$ V per uC/cm2. A numerical solution of Poisson's equation for the whole stack, including the mobile carriers, gives the same slope to the four digits printed in the numerical output.

Threshold differs from flat band through the silicon terms. At $\psi_T=0.890$ V, twice the bulk Fermi potential, the silicon charge is $-0.298$ uC/cm2. With $C_I=3.453$ uF/cm2 the interlayer drops $0.298/3.453=0.086$ V. The ferroelectric displacement becomes $0.298+10$ uC/cm2 in the programmed state and $0.298-10$ uC/cm2 in the erased one. Both ferroelectric voltages rise by about $0.298\times0.0373=0.011$ V, so
\begin{align}
V_T^{\rm pr}&\simeq-0.40+0.890+0.086-0.614+0.011=-0.03\ \mathrm{V},\\
V_T^{\rm er}&\simeq-0.40+0.890+0.086+0.614+0.011=1.20\ \mathrm{V}.
\end{align}
The Poisson solution gives $-0.026$ and 1.201 V. Its threshold window of 1.227 V matches the flat-band window because the silicon charge shifts both states equally to first order.

A common trapped charge acts in the same way. From $E_\uparrow(D)=-E_\downarrow(-D)$ the slopes of the two inverse branches are equal at $D=0$, so on the loop a small equal charge changes the window in second order. With $-5$ uC/cm2 in both states the flat-band window is 1.846 V, against 1.853 V with none. As long as the common charge is small, it is the difference in charge between the states that costs window. A large common charge also costs some: $-20$ uC/cm2 in both states leaves 1.59 V at flat band. If the electrons stay at 10 uC/cm2 in the programmed state but the erased state holds no charge, the window is $(0.926+0.614)$ V $=1.54$ V, halfway between the symmetric cases.

All these comparisons hold the saturated loop fixed. They do not show that a charge-free device written at the same voltage would have the larger window. During writing, let the total drop over the two insulators be fixed, so that $t_F\,dE_F+t_I\,dE_I=0$. The boundary condition gives $\varepsilon_I\,dE_I=(\varepsilon_F+P')\,dE_F+dQ_t$. Eliminating $dE_I$,
\begin{equation}
dE_F=-\frac{dQ_t}{\varepsilon_F+P'+\varepsilon_It_F/t_I}.
\end{equation}
Added electrons raise the field in the ferroelectric and lower it in the interlayer, which helps a positive pulse to switch the film. In the example, with Boltzmann statistics for the silicon carriers, a 4 V write from the erased state without trapped charge reaches a polarization of 4.3 uC/cm2, far from saturation, and puts 21 MV/cm on the interlayer. Degeneracy and confinement of the electrons lower these values to about 3 uC/cm2 and 17 MV/cm. Both fields are beyond the breakdown field of SiO$_2$, roughly 10 MV/cm and somewhat more in very thin layers. The 1.85 V window at $q=0$ is thus a limit of the model that cannot be counted on: the write overstresses the interlayer, and it leaves the film on a minor loop that the saturated branches do not describe. The written polarization still exceeds the read value of 2.46 uC/cm2, so the outcome depends on how the minor loop returns. If all domains share one coercive field and differ only in internal bias, it rejoins the descending branch before the read point and the full window survives. If instead the coercive fields are spread, the same saturated loop gives only about 0.8 to 1.2 V. Holding the interlayer at 10 MV/cm takes $-23.8$ uC/cm2 of trapped charge, and the polarization then rises to 21.2 uC/cm2. The charge that permits switching has to leave again, at least in part, for the window to appear: the retained 10 uC/cm2 is less than half of it. Electrons leaving at constant gate voltage lower the ferroelectric field, so the polarization continues down the same branch. The read condition still applies if the holding voltage lies above the final programmed threshold, as 0 V only just does for the programmed threshold of $-0.026$ V found above. Otherwise the read has to sweep upward, which starts a minor loop.

The parameters are round values of the order found in hafnium-zirconium-oxide films. The retained charge is a choice, not a prediction, and its constancy is the assumption most open to doubt. An elastic tunnelling estimate through 1 nm of oxide, with a 3.1 eV barrier, half the free-electron mass and $10^{13}$ attempts per second, gives an escape time of about 35 ns for traps that face empty silicon states. Traps without such states can hold their charge longer. A loss of one tenth of the charge in both states raises the window from 1.23 to 1.30 V, so the result depends on the delay between write and read. Charge lying 1 nm inside the ferroelectric would give 1.29 V if the slice between the sheet and the interlayer were saturated. At the 10 MV/cm write that slice carries only the interlayer displacement of 3.45 uC/cm2 and is polarized to less than 1 uC/cm2, and the window then drops to about 1.13 to 1.16 V, depending on the minor loop. With the charge at the boundary, a coercive field lower by one tenth, at the same $P_r$ and $P_s$, gives a window of 1.12 V.

Two further corrections concern the write. At the 10 MV/cm condition the ascending branch is still 0.84 uC/cm2 below the descending one. If that deficit persisted to the read point, it would move each threshold by about $0.84\times0.037=0.03$ V and narrow the window by twice that. Degeneracy and confinement of the electrons add roughly 0.3 V to the silicon drop, which would reduce the ferroelectric write field from 2.3 to about 2.0 MV/cm and the trapped charge needed at write from 23.8 to about 21.5 uC/cm2. At that field the two branches are about 2 uC/cm2 apart, so the first correction would more than double. At read, silicon corrections that are the same in both states cancel to first order.

The sheet itself is granular. The mean spacing of $6.2\times10^{13}$ charges per cm2 is $a=1.27$ nm. For a square array the longest-wavelength ripple of the potential decays as $e^{-2\pi z/a}$ with distance $z$, by Laplace's equation, and is reduced to 0.7 percent across the interlayer. Random clustering has longer wavelengths and is not covered by this estimate. Nor are the grains of a polycrystalline film, whose differing coercive fields and charges make the threshold vary along the channel; there the one-dimensional window describes a local patch, and the transistor's window depends on how the current finds its path between patches.

\section*{Values computed for the example and the checks}
\begin{verbatim}
ferroelectric, interlayer thickness: 10.0, 1.0 nm
relative permittivity FE, IL, Si: 30.0, 3.9, 11.7
Pr, Ps: 20.0, 22.0 uC/cm2; Ec: 1.00 MV/cm
loop width parameter: 0.3285 MV/cm
acceptors, intrinsic density: 3.0e+17, 1.0e+10 cm^-3; T: 300 K
work-function difference phi_ms: -0.40 V
C_F, C_I: 2.656, 3.453 uF/cm2
threshold surface potential: 0.8902 V
silicon charge at threshold: -0.2977 uC/cm2
frozen test P, Qt: 2.0, -1.0 uC/cm2
frozen V_FB without, with Qt: -1.1529, -0.7765 V
frozen flat-band shift: 0.3765 V
same, sheet 1 nm inside ferroelectric: 0.3388 V
shift for same Qt, P on descending branch: 0.0281 V
frozen states P = +/-3.0 uC/cm2, window for alpha = 0, 0.5, 1.2:
  2.2588, 1.1294, -0.4518 V
loop: q (uC/cm2), read field (MV/cm), read P (uC/cm2), window (V)
    0.0   -0.9262    2.4603   1.8525
    5.0   -0.7810    7.0745   1.5620
   10.0   -0.6136   11.6298   1.2272
   15.0   -0.3912   16.0392   0.7825
   20.0   -0.0000   20.0000   0.0000
upper bound 2*Ec*t_F: 2.0000 V
main retained charge q: 10.0 uC/cm2 = 6.242e+13 charges/cm2
estimate with P = Pr, q = 0: 15.059 V
estimate with P = Pr, main q: 7.529 V
dV_FB/dQt at main q, numerical: -0.03733 V per uC/cm2
dV_FB/dQt at main q, formula: -0.03733 V per uC/cm2
dV_FB/dQt at frozen P: -0.37647 V per uC/cm2
thresholds at main q, programmed, erased: -0.0260, 1.2010 V
threshold window at main q: 1.2270 V
window, common charge -5 uC/cm2 in both states: 1.8460 V
write voltage: 4.0 V
write without charge: P 4.32 uC/cm2, interlayer field 21.2 MV/cm
write with interlayer held at 10 MV/cm: Qt -23.79 uC/cm2
  P 21.15 uC/cm2, ferroelectric field 2.29 MV/cm
  gap between loop branches there: 0.84 uC/cm2
  extra silicon voltage, degeneracy and confinement: 0.28 V
interlayer field if it faced all of Pr: 57.9 MV/cm
elastic tunnelling (3.1 eV, 0.5 m0, 1e13 /s): transmission 2.9e-06, time 3.5e-08 s
window after 10 percent charge loss: 1.2999 V
window, charge 1 nm inside ferroelectric: 1.2897 V
window, coercive field 10 percent lower: 1.1154 V
mean charge spacing: 1.27 nm; ripple factor across interlayer: 7.0e-03
\end{verbatim}
